# Why the Si-H Stretch Vibration Lives Long

**Q:** I excite an Si-H bond on the silicon side of a Si/SiO2 interface by one quantum of its stretch. The bond sits on a crystal with a huge number of vibrations. Why does the energy not leave within a few periods?

**A:** Start with the energy account. I use atomic units, so $\hbar=1$ and a frequency is also an energy. Rough typical values are:

- stretch: $\omega_s=2100\ \mathrm{cm^{-1}}=0.2604$ eV,
- Si-H bend: $\omega_b=640\ \mathrm{cm^{-1}}=0.0793$ eV,
- highest silicon phonon: $W=520\ \mathrm{cm^{-1}}=0.0645$ eV.

Suppose the decay emits $p$ phonons and perhaps absorbs some thermal ones. Energy conservation reads

$$\sum_{\rm emitted}\omega_i=\omega_s+\sum_{\rm absorbed}\omega_j\ \ge\ \omega_s .$$

Each emitted phonon carries at most $W$, so the left side is at most $pW$. Hence

$$p\ \ge\ \frac{\omega_s}{W}=4.04 ,$$

and since $p$ is an integer, $p\ge5$. Absorption raises the energy to be shed, so heating cannot lower this number. Crystal momentum adds no condition, because an isolated H atom breaks the translational symmetry.

**Q:** The ratio is barely above four. Is "five" a safe statement?

**A:** It is correct for these frequencies, but the margin is thin: four phonons fall short by 0.0025 eV. If the stretch were at 0.2542 eV (2050 cm$^{-1}$), four would suffice. The slow decay must therefore not hang on the difference between four and five, and we can check that once we have rates.

**Q:** What changes if the bends take part?

**A:** With $k$ bends emitted, the phonons must carry $\Delta_k=\omega_s-k\omega_b$, and their least number is $\Delta_k/W$ rounded up.

| Bends | Energy left (eV) | Phonons needed | Total quanta |
|---|---|---|---|
| 0 | 0.2604 | 5 | 5 |
| 1 | 0.1810 | 3 | 4 |
| 2 | 0.1017 | 2 | 4 |
| 3 | 0.0223 | 1 | 4 |

Three bends take 1920 cm$^{-1}$ and leave 180 cm$^{-1}$, well inside the phonon band. One phonon can carry it as long as $0\lt\omega_s-3\omega_b\lt W$, that is, for a bend between 0.0653 and 0.0868 eV. Four bends exceed the stretch energy and need heat from the crystal.

**Q:** So three bends plus one phonon is the decay path?

**A:** It is one path. The last column shows that one or two bends also lead to four quanta, so counting does not choose among them. Nor does it explain why four quanta are so much easier than five. For both we need the strength of the coupling.

**Q:** What does the stretch couple to?

**A:** To changes in the bond's surroundings, measured by the motion of H relative to its Si atom. Let $u$ be the Si displacement and $x$ that of H, along one coordinate. The bend spring gives

$$\ddot x=-\omega_b^2(x-u).$$

For a phonon of frequency $\omega$ we have $\ddot x=-\omega^2x$, so $(\omega_b^2-\omega^2)x=\omega_b^2u$. Subtracting $u$,

$$y=x-u=\frac{\omega_b^2-(\omega_b^2-\omega^2)}{\omega_b^2-\omega^2}\,u=\frac{\omega^2}{\omega_b^2-\omega^2}\,u .$$

A slow phonon carries H along and hardly strains the bond: $y/u=0.086$ at 0.0223 eV. At the band top $y/u=1.94$, because the phonon is close to the bend frequency.

The bend itself lies above the band, so it cannot travel into the crystal as a single phonon. In a chain of 200 Si atoms with H attached to the end, diagonalization gives one mode above the band, at 0.0811 eV, with 94% of its vibrational weight on H. The relation for $y/u$ was tested on all modes of that chain and held.

**Q:** How large are these motions?

**A:** An oscillator of mass $m$ and frequency $\omega$ has zero-point variance $1/(2m\omega)$. For H this gives an amplitude of 0.089 angstrom in the stretch and $b=0.162$ angstrom in the bend.

For the phonons, average over the crystal's modes with a density $g(\omega)$ normalized to one. One Cartesian coordinate of a Si atom of mass $M$ then has variance $\int g/(2M\omega)\,d\omega$. I take the Debye form $g=3\omega^2/W^3$. Including the relative-motion factor, the variance of $y$ per unit frequency is

$$J(\omega)=\frac{3\omega}{2MW^3}\left(\frac{\omega^2}{\omega_b^2-\omega^2}\right)^2 .$$

Its integral $\sigma^2$ gives $\sigma=0.034$ angstrom. This treatment neglects the back-action of H on the phonons. Including it, with the local bend kept at 640 cm$^{-1}$, shortens the lifetime found below by about 20% and moves the shares of the routes by about five percentage points.

**Q:** How do the amplitudes turn into a decay rate?

**A:** Take a model coupling that grows exponentially with the relative displacement, as short-range forces roughly do:

$$V=f\,z\,e^{y/L}=f z\left(1+\frac yL+\frac{y^2}{2L^2}+\dots\right),$$

where $z$ is the stretch coordinate and $L$ a length. The first two terms would shift the equilibrium and mix the harmonic modes. Here $z$ and $y$ are displacements from equilibrium along modes that are already normal, so I assume that the rest of the potential cancels these two terms. The decay comes from the higher ones. To set their scale, I choose $f/L=m\omega_s^2$, the bond's force constant, with $m$ the H mass. I choose $L=0.5$ angstrom, a round value of the size of bond-force ranges.

For the bend, write $y=b(a+a^\dagger)$ and $\lambda=b/L$. Since $[a,a^\dagger]=1$,

$$e^{\lambda(a+a^\dagger)}=e^{\lambda^2/2}e^{\lambda a^\dagger}e^{\lambda a}.$$

The last factor leaves the ground state unchanged. The middle one contributes $\lambda^k(a^\dagger)^k/k!$, and $(a^\dagger)^k|0\rangle=\sqrt{k!}\,|k\rangle$. Therefore

$$|\langle k|e^{y/L}|0\rangle|^2=e^{b^2/L^2}\,\frac{(b^2/L^2)^k}{k!}.$$

Each phonon mode obeys the same formula. Summing over all sets of $p$ phonons with total energy $\Delta$ gives the $p$-fold convolution $J_p(\Delta)$, with $J_1=J$. The convolution counts every ordering of the same phonons, so it is divided by $p!$. The weight of a route is

$$S_{kp}=\frac{1}{k!}\left(\frac{b^2}{L^2}\right)^{k}\frac{J_p(\Delta_k)}{p!\,L^{2p}} .$$

$J_p$ vanishes above $pW$, which is the energy count in another form.

The golden rule is $\Gamma=2\pi\sum|V_{fi}|^2\delta(E_f-E_i)$. The stretch drops from one quantum to none, with squared matrix element $1/(2m\omega_s)$. Using $f=m\omega_s^2L$,

$$\frac{f^2}{2m\omega_s}=\frac{m^2\omega_s^4L^2}{2m\omega_s}=\frac{m\omega_s^3L^2}{2},$$

and so, at zero temperature,

$$\Gamma=\pi m\omega_s^3L^2\,e^{(b^2+\sigma^2)/L^2}\sum_{k,p}S_{kp}.$$

**Q:** Where in this formula is the long life?

**A:** In the small factor that comes with each quantum:

$$\frac{b^2}{L^2}=\left(\frac{0.162}{0.5}\right)^2\approx0.105,\qquad \frac{\sigma^2}{L^2}=\left(\frac{0.0341}{0.5}\right)^2\approx0.0047 .$$

A decay into four quanta contains four such factors. The model lifetime $1/\Gamma$ is 0.25 ns, about 16,000 stretch periods of 15.9 fs.

If the bends are forbidden, with everything else held fixed, the lifetime becomes 3.3 ms. For this exponential coupling, taken to first order, the bends thus speed up the decay by a factor of $1.3\times10^7$. Most of this can be traced by comparing five phonons with two bends plus two phonons. Leaving aside the shapes of the phonon spectra, the ratio of weights is

$$\frac{(\sigma^2/L^2)^5/5!}{(b^2/L^2)^2(\sigma^2/L^2)^2/(2!\,2!)}
=\frac{(0.00466)^3}{30\,(0.1045)^2}\approx3\times10^{-7}.$$

The computed ratio is about $1\times10^{-7}$; the spectral shapes supply the remaining factor of three. The inverse of this estimate, about $3\times10^6$, has three parts. H moves much farther in a bend than it does relative to Si in the phonons, which gives $(0.1045/0.00466)^2\approx500$. Having one quantum fewer gives $1/0.00466\approx215$, and the factorials give 30.

This also settles the thin margin. With the stretch lowered to 0.2542 eV, where four phonons suffice, the share of phonon-only decay grows about 3000-fold but is still only about 0.02% of the total, and it stays below 1% down to 1960 cm$^{-1}$. The total lifetime is sensitive to the same shift: it lengthens from 0.25 to about 0.6 ns at 2050 cm$^{-1}$.

**Q:** Which of the three four-quantum routes wins?

**A:** With the Debye density, two bends plus two phonons take 75% of the decay, three bends plus one phonon 15%, and one bend plus three phonons 11%. The three-bend route suffers because its single phonon is slow and carries H along.

The order is not robust. If I replace the Debye density by a flat one, $g=1/W$, the three-bend route takes 64% and the two-bend route 35%. The reason is visible at the 180 cm$^{-1}$ phonon, where the density rises by

$$\frac{1/W}{3\omega^2/W^3}=\frac{W^2}{3\omega^2}=\frac{520^2}{3\times180^2}\approx2.8 ,$$

while it falls near 410 cm$^{-1}$, the average phonon energy of the two-bend route. The total lifetime changes less, to 0.39 ns. To first order in the coupling, the model supports "bends plus phonons, four quanta", but not a firm ranking.

**Q:** How far should I trust the 0.25 ns?

**A:** As a first-order estimate within this model, not as a prediction for a real bond. The strength and form of the coupling are assumed, and the chosen coupling is not weak. Its term $fzy^2/(2L^2)$ changes the bend's spring constant by $fz/L^2=m\omega_s^2z/L$. At the zero-point amplitude of the stretch, this is $(\omega_s/\omega_b)^2\times0.089/0.5\approx1.9$ times the spring constant $m\omega_b^2$ itself, so first order is not a controlled approximation for this potential. Second order in $V$ would lower the bend quantum by about 570 of its 640 cm$^{-1}$, and the third-order amplitudes into the four-quantum final states are roughly 70 to 130 times the first-order ones. The 0.25 ns should be read as the size of the direct four-quantum term alone, not as the lifetime of the exponential potential. The result also depends steeply on $L$. For four quanta $\sum S_{kp}\propto L^{-8}$, and the factor $L^2$ in front makes $\Gamma\propto L^{-6}$, apart from the slowly varying exponential. Taking $L=0.4$ or 0.6 angstrom gives 0.06 or 0.77 ns.

The model also keeps one bend coordinate and ignores directions, so it misses symmetry rules that could weaken a route. A Hartree-Fock calculation on SiH4, moving one H sideways by $y$, shows how far the exponential is from a real bond. In units of the force constant and powers of an angstrom, the force on the stretch has a $y^4$ coefficient of about $-0.31$, close in size to the model's $+0.33$, and a $y^2$ coefficient of 0.24 against the model's 1.0. Its $y^3$ and $y^5$ coefficients are below 0.01, against 0.67 and 0.13. The direct four-quantum term thus has a realistic size, while the 3.3 ms and the factor $1.3\times10^7$ rest on a $y^5$ term that this coordinate of a real bond nearly lacks. It omits successive lower-order anharmonic steps through intermediate states, which far exceed the direct term for the coupling chosen here and, in a real bond, can add to it or cancel it.

**Q:** My devices run warm. Does that matter?

**A:** Moderately. Thermal phonons stimulate emission, and they also open the four-bend route, which absorbs the missing $4\omega_b-\omega_s\approx0.057$ eV from the crystal. At fixed frequencies and $L=0.5$ angstrom, the model lifetime drops to 0.14 ns at 300 K and 0.09 ns at 400 K. The four-bend route supplies 13% and 20% of the decay at these temperatures.

**Q:** How does this compare with a real interface?

**A:** The frequencies are typical rough values. On clean, hydrogen-covered Si(111), the measured stretch lifetime at room temperature is roughly a nanosecond, several times longer than the model's 0.14 ns. This is rough agreement at best and no test of the model, because $L$ was chosen, and moving it from 0.4 to 0.6 angstrom changes the zero-temperature lifetime more than tenfold.

A Si/SiO2 interface breaks one assumption outright: the oxide has vibrations near 0.130 eV (roughly 1050 cm$^{-1}$), and two of them match the stretch. The five-phonon bound holds for silicon phonons, not for oxide ones. The bond stays long-lived only if the oxide modes hardly move the Si atom that holds H. I estimated the effect with a flat oxide band from 1000 to 1100 cm$^{-1}$, allowing two oxide quanta, or one oxide quantum with one bend and one silicon phonon. Along one coordinate, the squared amplitudes of that Si atom in all normalized modes sum to one. If just 1% of this sum comes from the oxide band, the zero-temperature decay rate doubles, mostly through the route with one bend. The oxide also has a band near 800 cm$^{-1}$, which matters more: two bends plus one quantum of 820 cm$^{-1}$ match the stretch with only three quanta, and for a flat band from 770 to 870 cm$^{-1}$ a share of about 0.01% already doubles the rate. I do not know this share for a given defect, so the lifetime may differ from site to site. Decay into electrons is also left out. The quantum is far below silicon's gap of roughly 1.1 eV, but free carriers or defect levels could accept it.

**Q:** Why does the lifetime matter for bond breaking?

**A:** Because carriers can heat the bond step by step. Let them drive a harmonic stretch from level $n$ up at rate $(n+1)R$ and down at rate $nR$, while the crystal removes quanta at rate $n\Gamma$. The mean number then obeys

$$\frac{d\bar n}{dt}=R(\bar n+1)-(R+\Gamma)\bar n=R-\Gamma\bar n ,$$

so in the steady state $\bar n=R/\Gamma$. Within this ladder model, at fixed $R$ and with thermal excitation neglected, doubling the lifetime doubles the stored quanta.

**Q:** Would deuterium change the count?

**A:** Yes. With unchanged springs, frequencies scale as the inverse square root of the reduced mass. The stretch falls to 0.187 eV, which three silicon phonons can carry. The bend falls to 0.057 eV, inside the phonon band, so one phonon can take its energy, whereas the H bend needs two. These are energy counts; I have not computed lifetimes for deuterium. The numerical output below lists the values used here.

## Numbers as computed

```
stretch quantum: 2100 cm^-1 = 0.2604 eV
bend quantum: 640 cm^-1 = 0.0793 eV
silicon phonon cap: 520 cm^-1 = 0.0645 eV
stretch / phonon cap: 4.038
shortfall of four phonons: 0.0025 eV
0 bends: left 0.2604 eV, phonons 5, quanta 5
1 bends: left 0.1810 eV, phonons 3, quanta 4
2 bends: left 0.1017 eV, phonons 2, quanta 4
3 bends: left 0.0223 eV, phonons 1, quanta 4
energy left after three bends: 180 cm^-1
bend range for 3 bends + 1 phonon: 0.0653 to 0.0868 eV
chain model, trapped bend energy: 0.0811 eV
chain model, trapped bend share on H: 0.944
relative motion y/u at 0.0223 eV: 0.086
relative motion y/u at 0.0508 eV: 0.696
relative motion y/u at 0.0645 eV: 1.943
coupling length L: 0.50 angstrom
stretch zero-point amplitude: 0.0892 angstrom
bend zero-point amplitude: 0.1617 angstrom
phonon zero-point amplitude of y: 0.0341 angstrom
factor per bend, b^2/L^2: 0.1045
factor per phonon, var/L^2: 0.00466
golden-rule test, survival at one lifetime: 0.3702 (1/e = 0.3679)
share of decay, 3 bends + 1 phonons: 14.7 %
share of decay, 2 bends + 2 phonons: 74.5 %
share of decay, 1 bends + 3 phonons: 10.8 %
share of decay, all higher orders: 0.00 %
stretch period: 15.88 fs
model lifetime at 0 K: 0.249 ns = 1.57e+04 periods
lifetime with bends forbidden: 3.29 ms
speed-up due to bends: 1.32e+07
lifetime for L = 0.4 angstrom: 0.0614 ns
lifetime for L = 0.6 angstrom: 0.769 ns
lifetime, flat phonon density: 0.389 ns
flat density, share of 3 bends + 1 phonons: 63.9 %
flat density, share of 2 bends + 2 phonons: 35.2 %
flat density, share of 1 bends + 3 phonons: 0.9 %
lifetime at 300 K: 0.136 ns
  share of 4 bends with phonon absorption: 12.6 %
lifetime at 400 K: 0.0875 ns
  share of 4 bends with phonon absorption: 19.8 %
stretch lowered to 0.2542 eV: phonon-only share 2.35e-04
oxide phonon energy (rough): 0.1302 eV, needed: 2.00
oxide-mode share on Si that doubles the rate: 0.99 %
Si-D stretch: 0.1874 eV, phonons needed 3
Si-D bend: 0.0571 eV, phonons needed 1
```
